# Why a Minority-Spin Gap Lowers Magnetic Damping, and What Remains

## 1. Definitions and conventions

Let $\mathbf m$ be the unit vector along the magnetization, $\gamma>0$ the gyromagnetic ratio, and $\alpha$ the Gilbert damping in

$$\dot{\mathbf m}=-\gamma\,\mathbf m\times\mathbf B+\alpha\,\mathbf m\times\dot{\mathbf m}.$$

A crystal of $N$ cells has spin $s\hbar$ and moment $\gamma s\hbar$ per cell. Majority electrons are labelled $\uparrow$, minority electrons $\downarrow$. $D_\uparrow$ and $D_\downarrow$ are densities of d states per cell, per spin and per energy. The minority band has a gap of width $E_g$, and $D_\downarrow$ denotes its density outside the gap. The Fermi energy $E_F$ lies a distance $x$ above the gap centre, so the two gap edges are at distances

$$\delta_c=E_g/2-x,\qquad \delta_v=E_g/2+x .$$

Each level is a Lorentzian of half-width $\Gamma=\hbar/2\tau$, with $\tau$ the lifetime. The spin-orbit coupling is $H_{so}=(\xi/2)\,\mathbf L\cdot\boldsymbol\sigma$, with $\mathbf L$ in units of $\hbar$ and the same $\xi$ on every magnetic atom. Damping is computed to leading order, $\xi^2$. When the gap is moved or closed, $s$, $\xi$, $\Gamma$ and both densities are held fixed.

## 2. Damping as absorbed power

Dot the equation of motion with $\mathbf B$. The precession term drops out, and

$$\mathbf B\cdot\dot{\mathbf m}=\alpha\,\mathbf B\cdot(\mathbf m\times\dot{\mathbf m})=-\alpha\,\dot{\mathbf m}\cdot(\mathbf m\times\mathbf B).$$

Dotting instead with $\dot{\mathbf m}$ gives $|\dot{\mathbf m}|^2=-\gamma\,\dot{\mathbf m}\cdot(\mathbf m\times\mathbf B)$. Hence $\mathbf B\cdot\dot{\mathbf m}=\alpha|\dot{\mathbf m}|^2/\gamma$. The energy per cell is $-\gamma s\hbar\,\mathbf m\cdot\mathbf B$, so at fixed field it falls at the rate

$$P_{\rm cell}=\alpha s\hbar\,|\dot{\mathbf m}|^2 .$$

The electrons must absorb this power. Tilt $\mathbf m$ from $z$ towards $x$ by a small angle $\varphi(t)$. The exchange field turns with $\mathbf m$, while the spin-orbit term is tied to the lattice. In the frame that follows $\mathbf m$, the exchange field is at rest and the spin-orbit term becomes

$$e^{i\varphi\sigma_y/2}H_{so}\,e^{-i\varphi\sigma_y/2}=H_{so}+\varphi\,T+\dots,\qquad T=\tfrac{i}{2}[\sigma_y,H_{so}].$$

With $[\sigma_y,\sigma_x]=-2i\sigma_z$ and $[\sigma_y,\sigma_z]=2i\sigma_x$,

$$T=\frac{\xi}{2}\left(L_x\sigma_z-L_z\sigma_x\right).$$

The first part conserves spin; the second flips it. The moving frame also adds $-\hbar\dot\varphi\,\sigma_y/2$. If the exchange energy $\Delta$ is the same for all orbitals, this operator joins only the two spin states of one orbital, split by $\Delta$. Between nearly degenerate levels it then acts through spin-orbit mixing, with an amplitude smaller than that of $T$ by about $\hbar\omega/\Delta$. If the exchange differs between atoms, as for Co and Mn, it also joins nearly degenerate levels of opposite spin directly, and the ratio is at most of order $\hbar\omega/\xi$, below $10^{-3}$ at 10 GHz for $\xi=0.07$ eV. In both cases it is dropped for slow precession.

For $\varphi=\varphi_0\cos\omega t$, the absorbing part of the perturbation has amplitude $\varphi_0T/2$. Upward minus downward transitions give

$$P=\sum_{nm}\frac{2\pi}{\hbar}\frac{\varphi_0^2}{4}|T_{mn}|^2\,\hbar\omega\,(f_n-f_m)\,\delta(\varepsilon_m-\varepsilon_n-\hbar\omega).$$

At low frequency $f_n-f_m\to\hbar\omega\,(-f'(\varepsilon_n))$. The mean of $\dot\varphi^2$ is $\omega^2\varphi_0^2/2$, so

$$P=\pi\hbar\,\overline{\dot\varphi^2}\sum_{nm}|T_{mn}|^2(-f'(\varepsilon_n))\,\delta(\varepsilon_m-\varepsilon_n).$$

Setting this equal to $N\alpha s\hbar\,\overline{\dot\varphi^2}$ and giving each level its Lorentzian $A_n(\varepsilon)$ yields the torque-correlation formula

$$\alpha=\frac{\pi}{sN}\sum_{nm}|T_{mn}|^2\int d\varepsilon\,(-f'(\varepsilon))\,A_n(\varepsilon)A_m(\varepsilon).$$

## 3. Three channels

The orbital matrix elements are fixed in size by a sum rule. With $n_a$ magnetic atoms per cell there are $5n_aN$ d orbitals, and $L_z$ has eigenvalues $-2,\dots,2$ on each atom:

$$\sum_{ab}|\langle a|L_z|b\rangle|^2={\rm Tr}\,L_z^2=10\,n_aN .$$

The model assumes that this total is spread evenly over all $(5n_aN)^2$ pairs, as for strongly mixed orbitals. Each pair then has the mean square $w/N$ with $w=0.4/n_a$, and $L_x$ has the same value.

At $E_F$ there are $ND_\uparrow$ and $ND_\downarrow$ states per energy. The spin-conserving part of $T$ joins $\uparrow\uparrow$ and $\downarrow\downarrow$. The flipping part joins $\uparrow\downarrow$ and $\downarrow\uparrow$, hence a factor 2. The two parts act between different spin pairs, so they do not interfere. Without a gap,

$$\alpha_0=\frac{\pi}{sN}\,\frac{\xi^2}{4}\,\frac wN\,N^2\left(D_\uparrow^2+D_\downarrow^2+2D_\uparrow D_\downarrow\right)=C(D_\uparrow+D_\downarrow)^2,\qquad C=\frac{\pi\xi^2w}{4s}.$$

With a gap, the minority density is multiplied by a smeared profile $g(\varepsilon)$, with $\varepsilon$ measured from $E_F$. The majority density is taken as flat, so smearing leaves it unchanged:

$$\boxed{\alpha=C\left[D_\uparrow^2+2D_\uparrow D_\downarrow F+D_\downarrow^2G\right]}$$

$$F=\int d\varepsilon\,(-f')\,g,\qquad G=\int d\varepsilon\,(-f')\,g^2 .$$

In a half-metal, the lack of minority final states closes the flip channel. It also closes the minority-minority channel, which involves no flip. The majority-majority channel stays open, because the torque can turn orbital motion without turning spin. The suppression in this model is therefore bounded by

$$\frac{\alpha_0}{\alpha}\le\left(1+\frac{D_\downarrow}{D_\uparrow}\right)^2 .$$

For equal densities the bound is 4, and removing the flip channel alone gives a factor 2. If $D_\downarrow\ll D_\uparrow$, a gap brings almost no gain. These statements rest on even spreading, which needs strong orbital mixing by disorder; in an ordered crystal with narrow levels the bound can be exceeded (section 7).

## 4. The movable gap

Integrating the Lorentzian over the states beyond each edge gives

$$g(\varepsilon)=1-\frac1\pi\left[\arctan\frac{\delta_c-\varepsilon}{\Gamma}+\arctan\frac{\delta_v+\varepsilon}{\Gamma}\right].$$

Let $n(\delta)$ be the contribution to $F$ of a band starting at distance $\delta$, so that $F=n(\delta_c)+n(\delta_v)$. With the Lorentzian $\mathcal L(u)$ of half-width $\Gamma$,

$$n(\delta)=\int du\,\mathcal L(u)\int_{\delta-u}^{\infty}d\varepsilon\,(-f')=\int du\,\mathcal L(u)\,f(\delta-u),$$

which is a Fermi function averaged over the level width. Now use the expansion

$$f(E)=\frac12-2kT\sum_{l=0}^{\infty}\frac{E}{E^2+\nu_l^2},\qquad \nu_l=(2l+1)\pi kT .$$

Each term is the real part of $1/(E+i\nu_l)$, which is analytic in the upper half-plane. Its Lorentzian average about $\delta$ is therefore its value at $\delta+i\Gamma$, which replaces $\nu_l$ by $\nu_l+\Gamma$. Comparison with ${\rm Im}\,\psi(a+ib)=\sum_l b/[(l+a)^2+b^2]$, for $a=\frac12+\Gamma/2\pi kT$ and $b=\delta/2\pi kT$, gives

$$n(\delta)=\frac12-\frac1\pi\,{\rm Im}\,\psi\!\left(\frac12+\frac{\Gamma+i\delta}{2\pi kT}\right),$$

where $\psi$ is the digamma function. Two limits separate the causes of leakage.

- **Heat alone.** For $\Gamma\to0$, $n$ is the Fermi function $1/(e^{\delta/kT}+1)$, and the flip channel is thermally activated. Here $g$ is 0 or 1, so $g^2=g$ and $G=F$, not $F^2$.
- **Lifetime alone.** For $T\to0$ and $\delta\gg\Gamma$, $n\approx\Gamma/\pi\delta$, so $F\approx(\Gamma/\pi)(1/\delta_c+1/\delta_v)$ and $G=F^2$.

For weak scattering that conserves spin, the lifetime tail is a generous estimate. A constant $\Gamma$ assumes that minority levels are scattered inside the gap as strongly as outside it, although the states to scatter into are missing there.

## 5. Numerical tests of the derivation

A grain of 32 cells with one d atom each was driven in real time by a tilting exchange field, with $\xi$ equal to 0.02 of the bandwidth. The absorbed energy, divided by the torque sum for the same grain, was 1.04 without a gap and 1.02 with one. This tests the torque operator and the golden-rule step. The cause of the small excess was not examined.

The torque sum averaged over 40 grains, divided by the closed formula, was 1.02 without a gap and 0.99 with one. These grains have randomly mixed orbitals, so even spreading is built into them. It was tested on a lattice of 64 sites with random on-site couplings and random nearest-neighbour hops: the mean square orbital element was 0.97 of the even value for states close in energy, and 1.03 for states far apart. This supports even spreading only for random couplings, where scattering is as strong as the hopping. It does not carry over to an ordered crystal with narrow levels (section 7).

## 6. Weighing the channels in an example

Take rough parameters in the regime of the Heusler compound Co$_2$MnSi: 5 Bohr magnetons per formula unit, hence $s=2.5$ for $g=2$; three magnetic atoms, hence $w=0.133$; $\xi=0.07$ eV, $E_g=0.6$ eV, $D_\uparrow=1.2$ eV$^{-1}$, $D_\downarrow=4$ eV$^{-1}$, $\Gamma=10$ meV and $T=300$ K. Then

$$C=\frac{\pi(0.07)^2(0.133)}{4(2.5)}=2.05\times10^{-4}\ {\rm eV^2}.$$

At mid-gap both edges are 0.3 eV away. The tail formula gives $F\approx(0.010/\pi)(2/0.3)=0.021$, and the full expression gives 0.022. Heat alone would give $1.8\times10^{-5}$, so nearly all the leakage comes from the assumed level width.

| Channel | No gap | Mid-gap |
|---|---|---|
| $\uparrow\uparrow$ | $3.0\times10^{-4}$ | $3.0\times10^{-4}$ |
| flip | $2.0\times10^{-3}$ | $4.3\times10^{-5}$ |
| $\downarrow\downarrow$ | $3.3\times10^{-3}$ | $1.6\times10^{-6}$ |
| total | $5.6\times10^{-3}$ | $3.4\times10^{-4}$ |

The flip channel falls by a factor of 46, but the total falls by 16, close to the bound $(1+4/1.2)^2=18.8$. Flips carry 36% of the damping without a gap. Removing them alone would lower it by a factor $27.04/17.44=1.6$. For these densities and even spreading, the larger part of the reduction comes from the loss of minority-minority transitions. This ranking, and the size of the majority floor used below, belong to the model; in an ordered crystal with $\Gamma=10$ meV the flip channel can dominate instead and the floor is much lower (section 7).

Moving $E_F$ towards the conduction edge reopens both minority channels:

| $x$ (eV) | $F$ | $\alpha$ |
|---|---|---|
| 0 | 0.022 | $3.4\times10^{-4}$ |
| 0.20 | 0.064 | $4.8\times10^{-4}$ |
| 0.30 | 0.51 | $2.6\times10^{-3}$ |
| 0.40 | 0.95 | $5.2\times10^{-3}$ |

The damping reaches twice the majority floor when $E_F$ is still 81 meV from the edge, about $3kT$. At the edge itself, half the smeared minority density is available. Thus, for these widths, this temperature and the abrupt band edges of the model, keeping the damping below twice the floor requires $E_F$ to stay roughly 0.1 eV inside the gap. If the minority density instead rises gradually from the edge, as at the edge of a three-dimensional band, the required margin is smaller.

**Linewidth.** For small precession about a field along $z$, put $m_+=m_x+im_y\propto e^{i\omega t}$ and let $b_+$ be the driving field. The equation of motion becomes $(1-i\alpha)\dot m_+=i\gamma(Bm_+-b_+)$, so

$$m_+=\frac{\gamma b_+}{\gamma B-\omega+i\alpha\omega}.$$

The absorption is halved at $\gamma B-\omega=\pm\alpha\omega$. The full width in field is therefore $2\alpha\omega/\gamma$. At 10 GHz this is 0.24 mT at mid-gap and 4.0 mT without a gap, before any inhomogeneous broadening.

## 7. Contributions left out

**Intraband damping.** In a crystal with an inversion centre, such as Co$_2$MnSi, the orbital states of a nondegenerate band can be chosen real and have no diagonal element of $\mathbf L$, so $T_{nn}$ vanishes to first order in $\xi$. Without inversion, as in half-Heusler compounds, $T_{nn}$ is of first order and intraband damping enters already at order $\xi^2$; that case is not treated here. At second order, one other band at distance $\delta E$, joined by orbital elements of order one, contributes about $t=\xi^2/(2\,\delta E)$, unless crystal symmetry forbids it. For $\delta E=1$ eV, $t=2.5$ meV. Since $\int A_n^2\,d\varepsilon=1/(2\pi\Gamma)$, majority levels that all have a diagonal element of this size add

$$\alpha_{\rm intra}\approx\frac{D_\uparrow t^2}{2s\Gamma}\approx1.4\times10^{-4},$$

about half the floor. This is an order-of-magnitude estimate for the gapped case. Without a gap, minority levels add such a term too, and the same $t$ cannot be assumed: minority bands lie closer together, and bands of opposite spin can cross at $E_F$, where $T_{nn}$ is of first order in $\xi$. In a periodic 15-band model with the densities of the example, the intraband term was about 29 times larger without a gap than with one, far more than $(D_\uparrow+D_\downarrow)/D_\uparrow=4.3$. The term varies as $1/\Gamma$, so cleaner or colder samples, with longer lifetimes, can have more of this damping.

**Minority weight inside the gap.** The flipping part of $H_{so}$ has mean square element $\xi^2w/2N$. Perturbation theory with wide minority bands gives each majority state at $E_F$ a minority weight

$$p=\frac{\xi^2w}{2}D_\downarrow\left(\frac1{\delta_c}+\frac1{\delta_v}\right)=0.009 .$$

These states supply a minority density of about $pD_\uparrow$ at $E_F$. Putting this in place of $D_\downarrow F$ in the flip term gives $2pCD_\uparrow^2$, which is $2p$ times the floor, or about 2% of it. This counts only the gain in the flip term; the majority weight lost by the same mixing is not subtracted. Thermal magnons, for an assumed stiffness of 5 meV nm$^2$ and a cell of 0.045 nm$^3$, number 0.03 per cell. They lower the spin by 1.2%. If the tilted spins simply project onto the minority direction, the added flip damping is also about 1% of the floor. The same projection lowers the spin-conserving part by at least as much, so at fixed $s$ it gives no net increase.

**Real films.** Damping reported for good cobalt-based Heusler films is often of order $10^{-3}$, above the mid-gap value found here, though values below $10^{-3}$ have also been reported. Atomic disorder can place minority states in the gap. If these supply a flat 10% of $D_\downarrow$ in the gap, then with the level tail included $F\approx0.12$ and $G\approx0.014$, and the damping becomes about $(1+0.40)^2=2.0$ times the floor, or $5.8\times10^{-4}$. Spin currents into adjacent metal layers add further damping that this bulk model omits. In a well-ordered crystal, conservation of crystal momentum also restricts which pairs of states contribute. The even-spreading assumption then fails. At one wavevector, same-spin bands are typically about $1/D_\uparrow\approx0.8$ eV apart, far more than $\Gamma=10$ meV, and they repel, whereas bands of opposite spin can cross. In periodic d-band models with inversion and the densities of the example, the $\uparrow\uparrow$ weight at order $\xi^2$ was only 0.03 to 0.14 of the even value and the $\downarrow\downarrow$ weight 0.16 to 0.29, while the flip weight was 0.7 to 2.7 times it. Flips then carried 65 to 90% of the damping without a gap, and the suppression was 30 to 68, above the bound of section 3. The example therefore describes a strongly disordered magnet, not ordered Co$_2$MnSi. The channel structure of $T$ does not depend on that assumption, but the weights $D_\uparrow^2$, $2D_\uparrow D_\downarrow$ and $D_\downarrow^2$ do. The numerical output lists the remaining gap positions and inputs.

## Computed results

```
TESTS ON GRAINS (ratios, ideal value 1)
driven energy/torque sum, no gap     1.041
driven energy/torque sum, gap        1.016
mean torque sum/formula, no gap      1.015
mean torque sum/formula, gap         0.989
minority admixture, grain/formula    1.023
lattice |L|^2/even value, same energy 0.973
lattice |L|^2/even value, far apart   1.034
EXAMPLE INPUT (rough)
spin-orbit energy xi          0.070 eV
minority gap                  0.60 eV
level half-width Gamma        10.0 meV
lifetime hbar/(2 Gamma)       32.9 fs
temperature                   300 K
thermal energy kT             25.85 meV
D_up, D_dn                    1.2, 4.0 1/eV
moment per cell               5.0 Bohr magnetons
spin per cell s               2.50 hbar
orbital weight w              0.1333
RESULTS
prefactor C                   2.053e-04 eV^2
F at mid-gap                  0.0218
F at mid-gap, tail formula    0.0212
F at mid-gap, heat only       1.82e-05
flip-channel suppression 1/F  45.8
majority floor                2.956e-04
flip channel, mid-gap         4.299e-05
minority channel, mid-gap     1.613e-06
total alpha, mid-gap          3.402e-04
total alpha, no gap           5.550e-03
total suppression             16.3
largest possible suppression  18.8
linewidth 10 GHz, mid-gap     0.243 mT
linewidth 10 GHz, no gap      3.965 mT
x = E_F - gap centre (eV), F, alpha, suppression
  0.00  0.0218  3.402e-04  16.32
  0.10  0.0255  3.491e-04  15.90
  0.20  0.0638  4.790e-04  11.59
  0.25  0.1819  9.793e-04  5.67
  0.30  0.5053  2.574e-03  2.16
  0.35  0.8289  4.402e-03  1.26
  0.40  0.9472  5.153e-03  1.08
  0.50  0.9865  5.437e-03  1.02
alpha = 2 x floor at distance 81 meV from edge
LEFT OUT OF THE MODEL (size estimates)
assumed band spacing          1.0 eV
diagonal torque element       2.45 meV
intraband alpha               1.44e-04
intraband alpha/floor         0.49
spin-orbit minority admixture 0.0087
its flip damping/floor        0.0174
assumed stiffness, cell       5.0 meV nm^2, 0.045 nm^3
thermal magnons per cell      0.0310
their flip damping/floor      0.0124
```
